# Electrostatic Energy of Parallel and Checkerboard Dipoles on a Square Lattice

An interface inside a gate stack can carry a sheet of electric dipoles. As a model, identical dipoles of fixed magnitude $p$ sit on an infinite square lattice of spacing $a$, each pointing along the sheet normal, either up ($s=+1$) or down ($s=-1$). The surrounding medium is uniform with relative permittivity $\kappa$. Until part (f) there are no electrodes and no applied field. Two patterns are compared at the same $p$, $a$ and $\kappa$: all dipoles parallel, and a checkerboard in which nearest neighbours are opposite.

## (a) Energy per dipole

**Question.** Starting from Coulomb's law, find the interaction of two such dipoles at lateral distance $r$, and write the energy per dipole of each pattern as a dimensionless lattice sum.

**Answer.** Represent each dipole by charges $\pm q$ a distance $d$ apart along the normal, with $p=qd$. For two parallel dipoles, the two pairs of like charges are at distance $r$ and the two pairs of unlike charges at $\sqrt{r^2+d^2}$:

$$
u(r)=\frac{q^2}{4\pi\varepsilon_0\kappa}\left[\frac{2}{r}-\frac{2}{\sqrt{r^2+d^2}}\right].
$$

For $d\ll r$, $(r^2+d^2)^{-1/2}\approx \frac1r\left(1-\frac{d^2}{2r^2}\right)$. The $2/r$ terms cancel and the bracket becomes $d^2/r^3$, so

$$
u(r)=\frac{p^2}{4\pi\varepsilon_0\kappa\,r^3}.
$$

Parallel dipoles side by side repel. Reversing one of them changes the sign of every charge product, so in general the energy is $s_is_j\,u(r_{ij})$.

In both patterns all sites are equivalent up to a global reversal. The energy per dipole is therefore half the interaction of one dipole with all the others, the half preventing each pair from being counted twice. With sites at $(ma,na)$,

$$
U=\tfrac12 WS,\qquad W=\frac{p^2}{4\pi\varepsilon_0\kappa a^3},
$$

$$
S_{\rm par}={\sum_{m,n}}'\frac{1}{(m^2+n^2)^{3/2}},\qquad
S_{\rm chk}={\sum_{m,n}}'\frac{(-1)^{m+n}}{(m^2+n^2)^{3/2}}.
$$

The prime omits $m=n=0$. The internal energy of a dipole is the same in both patterns and is left out. A ring of radius $\rho$ (in units of $a$) holds about $2\pi\rho\,d\rho$ sites, and $\int^\infty 2\pi\rho\,\rho^{-3}d\rho$ converges. The sums thus converge absolutely, and their terms may be regrouped freely.

## (b) Relation between the two sums

**Question.** Express $S_{\rm chk}$ through $S_{\rm par}$ without evaluating either, and decide which pattern has the lower energy.

**Answer.** Let $A$ be the part of $S_{\rm par}$ from sites with $m+n$ even, and $B$ the part with $m+n$ odd. Then

$$
S_{\rm par}=A+B,\qquad S_{\rm chk}=A-B=2A-S_{\rm par}.
$$

Every even site can be written once as $m=u+v$, $n=u-v$ with integers $u,v$, and then $m^2+n^2=2(u^2+v^2)$. The even sites form a square lattice enlarged by $\sqrt2$, so $A=2^{-3/2}S_{\rm par}$ and

$$
S_{\rm chk}=\left(2\cdot2^{-3/2}-1\right)S_{\rm par}=-\left(1-\frac{1}{\sqrt2}\right)S_{\rm par}.
$$

All terms of $S_{\rm par}$ are positive, so $S_{\rm chk}<0<S_{\rm par}$. The checkerboard has the lower energy for any $p$, $a$ and $\kappa$ within this model.

## (c) Numerical values

**Question.** Reduce $S_{\rm par}$ to one-dimensional series and evaluate both sums. Give also an estimate from a finite disc of sites.

**Answer.** Write $z=m+in$, with norm $N(z)=m^2+n^2$. Norms multiply: $N(zz')=N(z)N(z')$. These Gaussian integers allow division with a remainder of smaller norm (round the quotient to the nearest lattice point), so they factor uniquely into primes, apart from the four units $\pm1,\pm i$. Expanding a product of geometric series over primes $\pi$, one from each set of four associates, produces each $z\neq0$ once up to a unit. For $s>1$,

$$
{\sum_{m,n}}'\frac{1}{(m^2+n^2)^{s}}=4\prod_\pi\frac{1}{1-N(\pi)^{-s}} .
$$

Each Gaussian prime divides an ordinary prime $P$, and there are three cases.

- $P=2=-i(1+i)^2$ gives one prime, of norm 2.
- $P\equiv1 \pmod 4$: here $-1$ is a square modulo $P$, so $P$ divides $(x+i)(x-i)$ for some $x$ but neither factor. It is therefore not prime, and splits into two conjugate primes of norm $P$. These are not associates, since that would make $P$ a square or an even number.
- $P\equiv3\pmod 4$ is not a sum of two squares, since squares are 0 or 1 modulo 4. It stays prime, with norm $P^2$.

In the last case $1-P^{-2s}=(1-P^{-s})(1+P^{-s})$. Each ordinary prime thus supplies one factor $(1-P^{-s})^{-1}$, and each odd prime a second factor $(1-\chi(P)P^{-s})^{-1}$, where $\chi=+1$ for $P\equiv1$ and $-1$ for $P\equiv3$. The first factors multiply to $\zeta(s)=\sum_k k^{-s}$. Because $\chi$ is multiplicative on odd integers, the second multiply to $\beta(s)=1-3^{-s}+5^{-s}-\dots$. At $s=3/2$,

$$
S_{\rm par}=4\,\zeta(\tfrac32)\,\beta(\tfrac32)=4(2.612375)(0.864503)=9.0336,
$$

$$
S_{\rm chk}=-\left(1-\tfrac{1}{\sqrt2}\right)(9.0336)=-2.6459 .
$$

For the estimate, sites within $10a$ contribute 8.4079. Treating the rest as a continuum adds $\int_{10}^\infty 2\pi\rho^{-2}d\rho=2\pi/10$, for a total of 9.0362. This is about 0.03 % above the full sum. The distant sites supply 7 % of $S_{\rm par}$, so simply cutting the sum off at ten spacings would be a poor approximation.

## (d) Other patterns

**Question.** Could some other periodic arrangement of up and down dipoles lie below the checkerboard?

**Answer.** No. Expand a periodic pattern in its finite set of wave vectors, $s_j=\sum_{\mathbf q}c_{\mathbf q}e^{i\mathbf q\cdot\mathbf r_j}$, with lengths in units of $a$. Since $s_j^2=1$, averaging over sites gives $\sum_{\mathbf q}|c_{\mathbf q}|^2=1$. The site average of $s_is_{i+\mathbf R}$ is $\sum_{\mathbf q}|c_{\mathbf q}|^2e^{i\mathbf q\cdot\mathbf R}$, so

$$
S=\sum_{\mathbf q}|c_{\mathbf q}|^2S(\mathbf q),\qquad
S(\mathbf q)={\sum_{\mathbf R}}'\frac{\cos(\mathbf q\cdot\mathbf R)}{R^3}.
$$

This is a weighted mean, so $S$ cannot lie below the smallest $S(\mathbf q)$. To find that minimum, use

$$
\frac1{R^3}=\frac{2}{\sqrt\pi}\int_0^\infty t^{1/2}e^{-tR^2}dt ,
$$

where $\Gamma(3/2)=\sqrt\pi/2$. The sum over $\mathbf R$ then factorizes:

$$
S(\mathbf q)=\frac{2}{\sqrt\pi}\int_0^\infty t^{1/2}\left[\theta(q_x,t)\theta(q_y,t)-1\right]dt,\qquad
\theta(q,t)=\sum_{m=-\infty}^{\infty}e^{-tm^2}\cos qm .
$$

The $-1$ removes the site $\mathbf R=0$. Now put $x=e^{-t}$ and consider

$$
F(w)=\prod_{k=1}^\infty(1+x^{2k-1}w)(1+x^{2k-1}/w)=\sum_m a_mw^m .
$$

Replacing $w$ by $x^2w$ shifts the factors by one place. One factor $(1+xw)$ is lost and one factor $1+1/(xw)=(1+xw)/(xw)$ is gained, so $xw\,F(x^2w)=F(w)$. Comparing powers of $w$ gives $a_{m+1}=x^{2m+1}a_m$, hence $a_m=x^{m^2}a_0$. Here $a_0>0$, because it is a sum of non-negative terms that includes 1. Setting $w=e^{iq}$,

$$
\theta(q,t)=\frac{1}{a_0}\prod_{k=1}^\infty\left(1+2x^{2k-1}\cos q+x^{4k-2}\right).
$$

Each factor is at least $(1-x^{2k-1})^2>0$ and increases with $\cos q$. For every $t$, $\theta$ is therefore positive and smallest at $q=\pi$, and $S(\mathbf q)$ has its unique minimum at $(\pi,\pi)$. There $\cos(\mathbf q\cdot\mathbf R)=(-1)^{m+n}$, so the minimum is $S_{\rm chk}$. It is reached by the checkerboard and its global reversal alone.

Enumerating all 65536 patterns of a periodic $4\times4$ cell agrees: the lowest value is $-2.6459$, and two patterns have it. Alternating rows, for comparison, give $-0.9355$.

## (e) Numbers for an interface layer

**Question.** Take $p=0.8$ D, $a=0.5$ nm and $\kappa=3.9$. Find both energies, and the potential step that each pattern produces across the sheet.

**Answer.** With $p=2.6685\times10^{-30}$ C m,

$$
W=\frac{(2.6685\times10^{-30}\ \text{C m})^2}{4\pi\varepsilon_0(3.9)(0.5\times10^{-9}\ \text{m})^3}=0.8194\ \text{meV},
$$

$$
U_{\rm par}=\tfrac12(0.8194)(9.0336)=3.701\ \text{meV},\qquad
U_{\rm chk}=\tfrac12(0.8194)(-2.6459)=-1.084\ \text{meV}.
$$

The gap is 4.785 meV, or $7.67\times10^{-22}$ J, per dipole.

For the step, average over the plane. The parallel sheet becomes two charged planes of density $\pm q/a^2$ a distance $d$ apart. The field between them is $q/(\varepsilon_0\kappa a^2)$, and multiplying by $d$ gives

$$
V_s=\frac{p}{\varepsilon_0\kappa a^2}=0.309\ \text{V}.
$$

The potential is higher on the side to which the dipoles point. Close to the sheet it also varies laterally, but at height $a$ above a dipole it differs from its plane average by only 0.8 % of $V_s/2$, the mean potential there relative to the mid-plane of the sheet. The checkerboard has equal numbers of up and down dipoles, so its mean step is zero.

## (f) Limits of the preference

**Question.** Examine how the preference is affected by (i) electrodes at equal potential, 3 nm apart, (ii) an applied field, (iii) a temperature of 300 K. Then compare the model with a real gate stack.

**Answer.** (i) Let the electrodes be a distance $L$ apart, with the same medium between them. Equal potentials require the step $V_s$ to be cancelled by a uniform field $V_s/L$, directed along $\mathbf p$. The dipoles themselves induce this field, so its energy carries a factor one half:

$$
-\frac12\,p\,\frac{V_s}{L}=-\frac{p^2}{2\varepsilon_0\kappa a^2L}=\frac W2\left(-\frac{4\pi a}{L}\right).
$$

Thus $S_{\rm par}$ changes by $-4\pi(0.5)/3=-2.094$, to 6.939. The checkerboard has no mean step and keeps $-2.646$. An explicit sum over image dipoles, with the sheet 1 nm from one electrode, gives the same two values. The gap shrinks by 18 %, and the order of the two patterns is unchanged. Closer electrodes matter more: for $L=1$ nm with the sheet midway the sums are 2.749 and $-2.677$, the same order but less than half the original gap.

(ii) Leave out the electrodes of (i) again. An imposed uniform field $E$ along $+\mathbf p$ adds $-pE$ per dipole to the parallel pattern and nothing to the checkerboard. Their energies cross at

$$
E=\frac{U_{\rm par}-U_{\rm chk}}{p}=2.87\ \text{MV/cm}.
$$

With the electrodes of (i) held at a potential difference $EL$, the induced field would lower the parallel energy and move the crossing to 2.36 MV/cm. With the electrodes or without them, neither pattern is the ground state at the crossing. Without them, in the $4\times4$ cell a pattern with mean alignment 0.5 has $-1.935$ meV, below the common $-1.084$ meV, so the passage from checkerboard to parallel is not a single jump between the two.

At high field the parallel pattern wins. Starting from it, reversing a set of dipoles costs $2pE$ for each one and gains at most $2WS_{\rm par}$ for each, since only pairs with one reversed member change sign. The parallel state is therefore lowest whenever $pE>WS_{\rm par}=2U_{\rm par}=7.40$ meV. At 5 MV/cm, a rough operating field for a thin gate oxide, $pE=8.33$ meV, and the condition holds.

(iii) At 300 K, $k_BT=25.85$ meV, so the gap is only $0.19\,k_BT$. If the dipoles can flip freely at zero field, take as checkerboard order parameter the average of $(-1)^{m+n}s$ over the sites of the $4\times4$ cell. Its square has the thermal mean 0.0681, against 0.0625 for random signs. The checkerboard has the lowest energy, but at this temperature the cell is almost completely disordered. The same caution applies in the 5 MV/cm field of (ii), where $pE$ is also well below $k_BT$. For freely flipping dipoles, the mean-field condition $m=\tanh[(pE-WS_{\rm par}m)/k_BT]$ gives a mean alignment $m\approx0.25$, far from the value 1 of the parallel ground state. With these parameters and free flipping, the lowest-energy pattern is therefore not the one to expect at room temperature.

**Comparison with a real stack.** The parameters are round values chosen to resemble an SiO$_2$/HfO$_2$ interface, where dipole steps of roughly a few tenths of a volt are inferred. Such a step requires net alignment, which the electrostatic energy at zero field opposes. In the real interface, bonding and composition can fix the direction of the dipoles, and the model contains neither. Its energies then measure the electrostatic cost of alignment, and do not predict the structure. That cost is 3.70 meV per dipole relative to random signs, whose mean interaction is zero, and 4.785 meV relative to the checkerboard.

Three further assumptions can be sized, each changed alone:

- **Finite length.** Dipoles 0.2 nm long give sums of 8.485 and $-2.302$, a gap 8 % smaller.
- **Neighbouring HfO$_2$.** Put a half-space of permittivity 20 at 0.2 nm from the dipole centres. Continuity of potential and normal displacement gives a charge $q$ the image $q(3.9-20)/(3.9+20)=-0.674\,q$ at its mirror point. Mirroring inverts a dipole and the negative sign inverts it back, so each image is upright with strength 0.674. The sums become 8.197 and $-4.923$, a gap 12 % larger. Both include the interaction of each dipole with its own image, $-2.631$, which is the same in every pattern; without it they are 10.828 and $-2.292$. The increase in the gap depends strongly on the assumed distance: 3 % at 0.3 nm, 24 % at 0.15 nm and 41 % at 0.1 nm.
- **Screening.** A bulk permittivity is doubtful at distances as short as 0.5 nm. This is the largest of the three effects: with no screening at all ($\kappa=1$, same $p$) the gap would be 18.7 meV, still below $k_BT$ at 300 K. The step would then be 1.21 V. If $p$ were instead reduced to keep the step at 0.309 V, the gap would fall to 1.23 meV.

None of these three changes reverses the zero-field order of the two patterns.

## Values computed for the example and the checks

```
zeta(3/2) = 2.612375, beta(3/2) = 0.864503
S parallel: formula 9.033622, direct 9.033621
S checkerboard: formula -2.645887, direct -2.645887
S parallel, sites within 10 a only: 8.4079
same plus outer part 2 pi/10: 9.0362
S for alternating rows: -0.935462
S gap, parallel minus checkerboard: 11.679508
lowest S of 65536 patterns, 4x4 cell: -2.64589
number of patterns at that minimum: 2
dipole moment p = 0.8 D = 2.6685e-30 C m
spacing a = 0.5 nm, kappa = 3.9, T = 300 K
energy scale W = 0.8194 meV
U parallel = 3.701 meV per dipole
U checkerboard = -1.084 meV per dipole
energy gap = 4.785 meV = 7.667e-22 J per dipole
voltage step of parallel sheet = 0.3091 V
relative ripple at height a above a dipole = 0.804 %
dipole length 0.2 nm: S parallel 8.485
dipole length 0.2 nm: S checkerboard -2.302
electrode gap 3.0 nm, sheet 1.0 nm from one
grounded electrodes: S parallel 6.9392
grounded electrodes: S checkerboard -2.6459
electrode shift -4 pi a/L = -2.0944
half-space kappa 20 at 0.2 nm from dipoles
image dipole strength = 0.6736
near half-space: S parallel 8.197
near half-space: S checkerboard -4.923
energy gap without screening (kappa=1) = 18.66 meV
kT = 25.85 meV, gap/kT = 0.1851
4x4 cell at T: mean energy -0.0207 meV per dipole
4x4 cell at T: mean square staggered order 0.0681
same for random signs: 0.0625
4x4 cell at T: checkerboard probability 6.03e-05
field where parallel equals checkerboard 2.873 MV/cm
lowest 4x4 state there: -1.935 meV per dipole
its mean alignment: 0.500
rough operating field 5.0 MV/cm: pE = 8.328 meV
parallel energy in that field -4.627 meV
lowest 4x4 state in that field -4.627 meV per dipole
its mean alignment: 1.000
```
